# Valley Cooperons and the three-term magnetoconductance of graphene: verification in Python

```python
# RESULT UNDER TEST: the magnetoconductance of diffusive graphene is
#   dsigma(B) = e^2/(pi h) [F(B/B0) - F(B/Bz) - 2 F(B/Bxy)],
#   F(z) = ln z + digamma(1/2 + 1/z),   Bj = hbar*gamma_j/(4 e D),
#   gamma_0 = 1/tau_phi, gamma_z = 1/tau_phi + 2/tau_i,
#   gamma_xy = 1/tau_phi + 1/tau_i + 2/tau_z + 1/tau_w.
# tau_phi: dephasing; tau_i: intervalley; tau_z: valley-odd intravalley;
# tau_w: trigonal warping; tau: total scattering time; D = v^2 tau.
# Basis (A_K, B_K, B_K', -A_K'): sigma acts on pseudospin, valley matrices
# on the valley. Cooperon pairs are ordered (retarded) x (advanced).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, ellipk

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pauli = [sx, sy, sz]


def spinor(angle):
    return np.array([1, np.exp(1j * angle)]) / np.sqrt(2)


def projector(angle):
    u = spinor(angle)
    return np.outer(u, u.conj())


def F(z):
    return np.log(z) + digamma(0.5 + 1 / z)


# ---- Reversed scattering paths: sign of the interference -----------------
rng = np.random.default_rng(4)


def path_ratio(scalar_only):
    scatterers = []
    for _ in range(4):
        V = rng.normal() * np.eye(4, dtype=complex)
        if not scalar_only:
            for s in pauli:
                for t in pauli:
                    V = V + rng.normal() * np.kron(t, s)
        scatterers.append(V)
    angles = rng.uniform(0, 2 * np.pi, 3)
    start = np.kron([1, 0], spinor(0.7))
    reversal = np.kron(one, 1j * sy) if scalar_only else np.kron(sy, sy)
    final = reversal @ start.conj()
    forward = scatterers[0] @ start
    for V, a in zip(scatterers[1:], angles):
        forward = V @ np.kron(one, projector(a)) @ forward
    backward = scatterers[-1] @ start
    for V, a in zip(scatterers[-2::-1], angles[::-1]):
        backward = V @ np.kron(one, projector(a + np.pi)) @ backward
    return np.vdot(final, forward) / np.vdot(final, backward)


ratio_valley = path_ratio(True)
ratio_full = path_ratio(False)
assert abs(ratio_valley + 1) < 1e-8
assert abs(ratio_full - 1) < 1e-8

# ---- Pseudospin classification for scalar disorder -----------------------
phis = 2 * np.pi * np.arange(48) / 48
ladder = 2 * np.mean([np.kron(projector(p), projector(p + np.pi))
                      for p in phis], axis=0)
pseudo_eigs = np.sort(np.linalg.eigvalsh(ladder))[::-1]
assert np.allclose(pseudo_eigs, [1, 0.5, 0.5, 0], atol=1e-12)
singlet = 1j * sy / np.sqrt(2)
assert np.allclose(ladder @ singlet.reshape(4), singlet.reshape(4))

# ---- Full 16 x 16 Cooperon: gaps and diffusion (units tau = v = 1) -------
# strength[s, l] is the fraction of the total rate from sigma_s x valley_l
strength = np.array([[3e-4, 3e-4, 2e-4],
                     [2e-4, 2e-4, 4e-4],
                     [5e-4, 5e-4, 1e-4]])
q_test, warp_test = 0.02, 0.012
rate_inter = rate_odd = 0.0
for i, s in enumerate(pauli):
    overlap = np.mean([abs(np.vdot(spinor(p), s @ spinor(0.3)))**2
                       for p in phis])
    for j, t in enumerate(pauli):
        golden = 2 * strength[i, j] * overlap
        rate_inter += golden * abs(t[1, 0])**2
        rate_odd += golden * abs(t[0, 0])**2
kernel = (1 - strength.sum()) * np.eye(16, dtype=complex)
for i, s in enumerate(pauli):
    for j, t in enumerate(pauli):
        O = np.kron(t, s)
        kernel += strength[i, j] * np.kron(O, O)
bubble = np.zeros((16, 16), dtype=complex)
for p in phis:
    for l in (1, -1):
        for m in (1, -1):
            shift_R = -l * warp_test * np.cos(3 * p)
            shift_A = -m * warp_test * np.cos(3 * (p + np.pi))
            denom = 1 + 1j * (q_test * np.cos(p) + shift_R - shift_A)
            R = np.kron((one + l * sz) / 2, projector(p))
            A = np.kron((one + m * sz) / 2, projector(p + np.pi))
            bubble += 2 * np.kron(R, A) / denom / len(phis)
resolvent = np.linalg.inv(np.eye(16) - kernel @ bubble)
valley_states = [singlet] + [t @ (1j * sy) / np.sqrt(2) for t in pauli]
gaps, valley_signs = [], []
for V in valley_states:
    vec = np.kron(V, singlet).reshape(16)
    gaps.append((1 / np.vdot(vec, resolvent @ vec)).real)
    valley_signs.append(np.vdot(V, V.T).real)
gap_xy_test = rate_inter + 2 * rate_odd + 2 * warp_test**2
expected = q_test**2 + np.array([0, gap_xy_test, gap_xy_test,
                                 2 * rate_inter])
# corrections are of relative order of the weak-scattering fractions
assert np.allclose(gaps, expected, rtol=0.02)
assert np.allclose(valley_signs, [-1, 1, 1, 1])

# ---- Hikami boxes from matrix Green functions (units v = E = 1) ----------
tau_box = 300.0
W = 2 / tau_box
nodes, weights = np.polynomial.legendre.leggauss(600)
lo, hi = np.arctan(-2 * tau_box), np.arctan(4 * tau_box)
theta = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)
radius = 1 + np.tan(theta) / (2 * tau_box)
radial_w = 0.5 * (hi - lo) * weights / np.cos(theta)**2 / (2 * tau_box)
box_phi = 2 * np.pi * np.arange(12) / 12
kk, pp = np.meshgrid(radius, box_phi, indexing="ij")
measure = (radial_w * radius)[:, None] * np.ones(12) / (2 * np.pi * 12)
kk, pp, measure = kk.ravel(), pp.ravel(), measure.ravel()


def green(sign_k, sign_im):
    z = 1 + sign_im * 0.5j / tau_box
    dirac = (np.cos(pp)[:, None, None] * sx
             + np.sin(pp)[:, None, None] * sy) * kk[:, None, None]
    return (z * one + sign_k * dirac) / (z**2 - kk**2)[:, None, None]


def pair(a, b):
    return np.einsum("n,nij,nkl->ikjl", measure, a, b,
                     optimize=True).reshape(4, 4)


GR, GA, GRm, GAm = green(1, 1), green(1, -1), green(-1, 1), green(-1, -1)
bare_vertex = np.einsum("n,nij->ij", measure, GA @ sx @ GR)
vertex_factor = 1 / (1 - W * np.trace(sx @ bare_vertex).real / 2)
J = vertex_factor * sx
X, Y, Ym = GA @ J @ GR, GR @ J @ GA, GRm @ J @ GAm
s_vec = singlet.reshape(4)
swap = np.eye(4)[[0, 2, 1, 3]]


def box_weight(H):
    return (np.vdot(s_vec, swap @ H @ s_vec) / tau_box**3).real


box_bare = box_weight(pair(X, Ym))
box_R = box_weight(W * pair(X, GRm) @ pair(GR, Ym))
box_A = box_weight(W * pair(GAm, Y) @ pair(X, GAm))
box_total = box_bare + box_R + box_A
# remaining deviations are of order log(cutoff)/(E tau)
assert abs(vertex_factor - 2) < 0.04
assert abs(box_bare - 2) < 0.06
assert abs(box_R + 0.5) < 0.03 and abs(box_A + 0.5) < 0.03
assert abs(box_total - 1) < 0.04

# ---- F(z) from a lattice Laplacian with magnetic flux --------------------
Q = 1200
flux = 2 * np.pi / Q
hop = np.roll(np.eye(Q), 1, axis=0)
harper = np.diag(4 - 2 * np.cos(flux * np.arange(Q))) - hop - hop.T
levels = np.linalg.eigvalsh(harper)
lattice_F = []
for z in (0.5, 2.5, 10.0):
    gap = 2 * flux / z
    c = 4 + gap
    no_field = 2 / (np.pi * c) * ellipk((4 / c)**2)
    lattice_F.append(-4 * np.pi * (np.mean(1 / (levels + gap)) - no_field))
    # finite lattice spacing leaves an error of about one per cent
    assert abs(lattice_F[-1] / F(z) - 1) < 0.02
assert abs(F(0.02) / (0.02**2 / 24) - 1) < 1e-3

# ---- Worked example: graphene sheet, rough typical values ----------------
e, hbar, kB, h = const.e, const.hbar, const.k, const.h
ps = 1e-12
density, mobility, velocity, lattice_a = 5e15, 1.0, 1e6, 0.246e-9
temperature, tau_phi = 4.0, 10 * ps
kF = np.sqrt(np.pi * density)
EF = hbar * velocity * kF
tau_tr = mobility * EF / (e * velocity**2)
tau = tau_tr / 2
D = velocity**2 * tau_tr / 2
sigma0 = density * e * mobility
hopping = 2 * hbar * velocity / (np.sqrt(3) * lattice_a)
warp_energy = hopping * (kF * lattice_a)**2 / 8
rate_w = 2 * tau * (warp_energy / hbar)**2


def band(kx, ky):
    a1 = lattice_a * (kx / 2 + np.sqrt(3) * ky / 2)
    a2 = lattice_a * (-kx / 2 + np.sqrt(3) * ky / 2)
    return hopping * abs(1 + np.exp(1j * a1) + np.exp(1j * a2))


Kx = 4 * np.pi / (3 * lattice_a)
px, py = kF * np.cos(phis), kF * np.sin(phis)
splitting = band(Kx + px, py) - band(Kx - px, -py)
model_split = -2 * warp_energy * np.cos(3 * phis)
assert np.max(abs(splitting - model_split)) < 0.02 * 2 * warp_energy

g0 = e**2 / (np.pi * h)
field_per_rate = hbar / (4 * e * D)


def mode_rates(tau_i, tau_z):
    return np.array([1 / tau_phi, 1 / tau_phi + 2 / tau_i,
                     1 / tau_phi + 1 / tau_i + 2 / tau_z + rate_w])


def delta_sigma(B, tau_i, tau_z):
    f = F(B / (field_per_rate * mode_rates(tau_i, tau_z)))
    return g0 * (f[0] - f[1] - 2 * f[2])


def low_field(tau_i, tau_z):
    r = mode_rates(tau_i, tau_z) * tau_phi
    return 1 / r[0]**2 - 1 / r[1]**2 - 2 / r[2]**2


def zero_field(tau_i, tau_z):
    r = mode_rates(tau_i, tau_z) * tau
    return g0 * (np.log(r[0]) - np.log(r[1]) - 2 * np.log(r[2]))


cases = {"smooth": (300 * ps, 20 * ps), "sharp": (1 * ps, 20 * ps),
         "oxide": (3 * ps, 1 * ps)}
tau_crit = brentq(lambda t: low_field(t, 20 * ps), 1 * ps, 1e4 * ps,
                  xtol=1e-18)
B_small = 0.01 * field_per_rate / tau_phi
assert delta_sigma(B_small, 1.1 * tau_crit, 20 * ps) < 0
assert delta_sigma(B_small, 0.9 * tau_crit, 20 * ps) > 0
assert delta_sigma(1e-3, *cases["smooth"]) < 0
assert delta_sigma(1e-3, *cases["sharp"]) > 0
x_crit_clean = brentq(lambda x: 1 - (1 + 2*x)**-2 - 2*(1 + x)**-2, 0, 5)
peak = minimize_scalar(lambda B: -delta_sigma(B, *cases["sharp"]),
                       bounds=(1e-4, 0.2), method="bounded",
                       options={"xatol": 1e-7})
B_tr = field_per_rate / tau_tr
rashba = 1e-5 * e
rate_so = (2 * rashba / hbar)**2 * tau_tr / 2
puddle = 1e15

print("path ratio, scalar disorder / all disorder: "
      f"{ratio_valley.real:.3f} / {ratio_full.real:.3f}")
print("pseudospin ladder eigenvalues:", np.round(abs(pseudo_eigs), 3))
print("valley swap signs (0,x,y,z):", np.round(valley_signs, 1))
print("16x16 gaps*tau (0,x,y,z):", " ".join(f"{g:.3e}" for g in gaps))
print("formula gaps*tau        :", " ".join(f"{g:.3e}" for g in expected))
print(f"current vertex factor: {vertex_factor:.3f}")
print(f"Hikami boxes bare, R, A, total: {box_bare:.3f} {box_R:.3f} "
      f"{box_A:.3f} {box_total:.3f}")
print("F at z=0.5,2.5,10 lattice:", " ".join(f"{f:.4f}" for f in lattice_F))
print("F at z=0.5,2.5,10 formula:",
      " ".join(f"{F(z):.4f}" for z in (0.5, 2.5, 10.0)))
print(f"density: {density/1e4:.2e} cm^-2; mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"velocity: {velocity:.2e} m/s; lattice constant: {lattice_a*1e9:.3f} nm")
print(f"temperature: {temperature:.1f} K; tau_phi: {tau_phi/ps:.1f} ps")
print(f"Fermi energy: {EF/e:.4f} eV; kF: {kF*1e-9:.4f} nm^-1")
print(f"tau_tr: {tau_tr/ps:.4f} ps; tau: {tau/ps:.4f} ps")
print(f"D: {D*1e4:.1f} cm2/s; mean free path: {velocity*tau_tr*1e9:.1f} nm")
print(f"dephasing length: {np.sqrt(D*tau_phi)*1e9:.0f} nm")
print(f"Drude sigma: {sigma0*1e6:.1f} uS; e^2/(pi h): {g0*1e6:.3f} uS")
print(f"hopping: {hopping/e:.3f} eV; mu p^2: {warp_energy/e*1e3:.4f} meV")
print(f"warping time tau_w: {1/rate_w/ps:.1f} ps")
for name, (ti, tz) in cases.items():
    fields = field_per_rate * mode_rates(ti, tz) * 1e3
    tstar = 1 / (2 / tz + rate_w)
    print(f"{name}: tau_i {ti/ps:.1f}, tau_z {tz/ps:.1f}, "
          f"tau_* {tstar/ps:.3f} ps")
    print(f"{name}: B0, Bz, Bxy = "
          + ", ".join(f"{b:.3f}" for b in fields) + " mT")
    print(f"{name}: dsigma at 0.3, 1, 3, 10 mT = "
          + ", ".join(f"{delta_sigma(b*1e-3, ti, tz)*1e6:.3f}"
                      for b in (0.3, 1, 3, 10)) + " uS")
    print(f"{name}: low-field coefficient {low_field(ti, tz):.4f} "
          "(single ordinary mode = 1)")
    print(f"{name}: zero-field correction, log accuracy: "
          f"{zero_field(ti, tz)*1e6:.1f} uS")
f3 = F(3e-3 / (field_per_rate * mode_rates(*cases["sharp"])))
print("sharp, 3 mT: F0, Fz, Fxy =", " ".join(f"{f:.4f}" for f in f3))
print(f"critical tau_i at tau_z = 20 ps: {tau_crit/ps:.1f} ps")
print(f"critical tau_phi/tau_i with 1/tau_* = 0: {x_crit_clean:.4f}")
print(f"sharp: turnover field {peak.x*1e3:.1f} mT, "
      f"dsigma there {-peak.fun*1e6:.2f} uS")
print(f"limit of diffusive theory hbar/(4eD tau_tr): {B_tr*1e3:.1f} mT")
print(f"neglected: 1/(kF l) = {1/(kF*velocity*tau_tr):.3f}")
print(f"neglected: kT/EF = {kB*temperature/EF:.4f}")
print("neglected: classical sigma*(mobility*B)^2 at 3 mT, 10 mT = "
      f"{sigma0*(mobility*3e-3)**2*1e6:.4f}, "
      f"{sigma0*(mobility*1e-2)**2*1e6:.4f} uS")
print(f"neglected: puddles of {puddle/1e4:.0e} cm^-2 shift EF by "
      f"{100*puddle/(2*density):.0f} %")
print(f"neglected: Rashba {rashba/e*1e3:.2f} meV gives rate "
      f"{rate_so*ps:.1e} /ps; 1/tau_phi = {ps/tau_phi:.2f} /ps")
print("neglected: interaction correction, order of size "
      f"{g0*np.log(hbar/(kB*temperature*tau_tr))*1e6:.0f} uS")
print("finished without a failed check")
```

It prints:

```
path ratio, scalar disorder / all disorder: -1.000 / 1.000
pseudospin ladder eigenvalues: [1.  0.5 0.5 0. ]
valley swap signs (0,x,y,z): [-1.  1.  1.  1.]
16x16 gaps*tau (0,x,y,z): 3.982e-04 4.084e-03 4.084e-03 4.397e-03
formula gaps*tau        : 4.000e-04 4.088e-03 4.088e-03 4.400e-03
current vertex factor: 1.998
Hikami boxes bare, R, A, total: 1.995 -0.499 -0.499 0.998
F at z=0.5,2.5,10 lattice: 0.0099 0.1610 0.7613
F at z=0.5,2.5,10 formula: 0.0100 0.1614 0.7620
density: 5.00e+11 cm^-2; mobility: 10000 cm2/Vs
velocity: 1.00e+06 m/s; lattice constant: 0.246 nm
temperature: 4.0 K; tau_phi: 10.0 ps
Fermi energy: 0.0825 eV; kF: 0.1253 nm^-1
tau_tr: 0.0825 ps; tau: 0.0412 ps
D: 412.5 cm2/s; mean free path: 82.5 nm
dephasing length: 642 nm
Drude sigma: 801.1 uS; e^2/(pi h): 12.331 uS
hopping: 3.090 eV; mu p^2: 0.3671 meV
warping time tau_w: 39.0 ps
smooth: tau_i 300.0, tau_z 20.0, tau_* 7.958 ps
smooth: B0, Bz, Bxy = 0.399, 0.426, 0.914 mT
smooth: dsigma at 0.3, 1, 3, 10 mT = -0.078, -0.879, -5.344, -19.583 uS
smooth: low-field coefficient -0.2603 (single ordinary mode = 1)
smooth: zero-field correction, log accuracy: 114.2 uS
sharp: tau_i 1.0, tau_z 20.0, tau_* 7.958 ps
sharp: B0, Bz, Bxy = 0.399, 8.378, 4.890 mT
sharp: dsigma at 0.3, 1, 3, 10 mT = 0.263, 1.947, 6.867, 14.215 uS
sharp: low-field coefficient 0.9844 (single ordinary mode = 1)
sharp: zero-field correction, log accuracy: 36.1 uS
oxide: tau_i 3.0, tau_z 1.0, tau_* 0.494 ps
oxide: B0, Bz, Bxy = 0.399, 3.059, 9.810 mT
oxide: dsigma at 0.3, 1, 3, 10 mT = 0.262, 1.933, 6.767, 13.983 uS
oxide: low-field coefficient 0.9797 (single ordinary mode = 1)
oxide: zero-field correction, log accuracy: 31.3 uS
sharp, 3 mT: F0, Fz, Fxy = 0.5917 0.0052 0.0148
critical tau_i at tau_z = 20 ps: 82.1 ps
critical tau_phi/tau_i with 1/tau_* = 0: 0.5911
sharp: turnover field 18.6 mT, dsigma there 15.78 uS
limit of diffusive theory hbar/(4eD tau_tr): 48.4 mT
neglected: 1/(kF l) = 0.097
neglected: kT/EF = 0.0042
neglected: classical sigma*(mobility*B)^2 at 3 mT, 10 mT = 0.0072, 0.0801 uS
neglected: puddles of 1e+11 cm^-2 shift EF by 10 %
neglected: Rashba 0.01 meV gives rate 3.8e-05 /ps; 1/tau_phi = 0.10 /ps
neglected: interaction correction, order of size 39 uS
finished without a failed check
```
